\section*{When a spherical quantum dot binds a particle: the critical depth}

\section{What the threshold prevents}

A symmetric one-dimensional well binds a particle however shallow it is. Carried over to a quantum dot, that rule gives a confined electron level to dots that have none. A numerical calculation can hide the error: a Hamiltonian diagonalized in a finite box returns a lowest state whether or not the dot binds, and that state may be a barrier state held together by the walls of the box. A spherical dot of radius 2.0 nm and depth 250 meV, with electron mass 0.067 electron masses everywhere, has no bound level in the model below. At radius 2.5 nm it has one, but 88\% of its probability lies outside the dot.

Let the potential be
\begin{equation}
V(r)=\begin{cases}-V_0,&r<R,\\0,&r>R,\end{cases}\qquad V_0>0,
\end{equation}
with the same mass $m$ on both sides. A bound state means a normalizable stationary state. The result is
\begin{equation}
\boxed{\text{a bound state exists if and only if }V_0>V_c=\frac{\pi^2\hbar^2}{8mR^2}.}
\label{main}
\end{equation}
The inequality is strict. The zero of energy is the barrier edge, $E_b=-E$ is the binding energy, and $c=\hbar^2/(2m)$, so that $V_c=\pi^2c/(4R^2)$. A mass jump, another shape or a long-range attraction changes the condition; these cases are treated below.

\section{Why the s state decides}

Write $\psi=u(r)Y_{lm}/r$. The radial part of the Laplacian acting on $u/r$ gives $u''/r$, and the angular part gives $-l(l+1)u/r^3$. Hence
\begin{equation}
-cu''+\left[V(r)+\frac{c\,l(l+1)}{r^2}\right]u=Eu .
\label{radial}
\end{equation}
Near the origin $u$ behaves as $r^{l+1}$ or $r^{-l}$. For $l\ge1$ the second form is not normalizable at the origin. For $l=0$ it means $\psi\propto1/r$, whose Laplacian contains a delta function that no term of the Schr\"odinger equation cancels. Therefore $u(0)=0$.

For $E>0$ the solution at large $r$ is a sine wave of constant amplitude. If that amplitude vanished, $u$ and $u'$ would vanish at $R$ and the solution would be zero everywhere. A nonzero solution is thus not normalizable, and a bound state needs $E\le0$.

Suppose a normalized bound state with $l\ge1$ exists. Multiplying \eqref{radial} by $u$ and integrating by parts, with vanishing end terms, gives
\begin{equation}
E=\int_0^\infty\left[c\,u'^2+Vu^2+\frac{c\,l(l+1)}{r^2}u^2\right]dr .
\end{equation}
The last term is positive. Using the same $u$ as a trial function for $l=0$ removes it, so the s-wave expectation energy is below $E\le0$. The s-wave Hamiltonian has only scattering states at positive energy. A negative expectation value therefore requires an s state of negative energy. If any bound state exists, a bound s state exists, and it suffices to study $l=0$.

\section{Matching and the proof}

For $l=0$ and $E=0$ the exterior solution is $u=a+br$, which is not normalizable unless it vanishes. So $E<0$. The expectation value above also gives $E>-V_0$, because the kinetic term is positive. Both of the following wave numbers are then real:
\begin{equation}
k^2=\frac{V_0-E_b}{c},\qquad \kappa^2=\frac{E_b}{c},\qquad k^2+\kappa^2=\frac{V_0}{c}.
\end{equation}
The condition at the origin selects $u=A\sin kr$ inside. Normalizability selects $u=Be^{-\kappa r}$ outside. Since $V$ is finite, $u''$ is finite and both $u$ and $u'$ are continuous:
\begin{align}
A\sin kR&=Be^{-\kappa R},\\
kA\cos kR&=-\kappa Be^{-\kappa R}.
\end{align}
Here $B\ne0$, since otherwise $u$ vanishes everywhere, so the two lines may be divided to give $k\cot kR=-\kappa$. Define
\begin{equation}
x=kR,\qquad x_0=R\sqrt{V_0/c}.
\end{equation}
Multiplying the matching condition by $-R$ and using $(\kappa R)^2=x_0^2-x^2$ gives
\begin{equation}
-x\cot x=\sqrt{x_0^2-x^2},\qquad 0<x<x_0.
\label{match}
\end{equation}

If $x_0\le\pi/2$, then $\cot x>0$ throughout the allowed interval. The left side is negative and the right side positive, so there is no root.

If $x_0>\pi/2$, consider $\pi/2<x<\min(x_0,\pi)$. The left side rises, because
\begin{equation}
\frac{d}{dx}(-x\cot x)=-\cot x+\frac{x}{\sin^2x}
=\frac{2x-\sin2x}{2\sin^2x}>0,
\label{slope}
\end{equation}
while the right side falls. At $x=\pi/2$ the left side is zero and the right side positive. At the upper end the order is reversed: for $x_0<\pi$ the right side reaches zero while the left is positive, and for $x_0\ge\pi$ the left side grows without limit. There is one crossing in this interval. Binding therefore requires $x_0>\pi/2$, and this suffices. Squaring gives $V_0R^2/c>\pi^2/4$, which is \eqref{main}.

The physical requirement is that $u$, which starts from zero at the centre, must turn over before the edge in order to join a decaying tail. More than a quarter wavelength must fit into the radius. The even state of a one-dimensional well starts with zero slope at the centre and bends downward at once, so it meets no such requirement.

At equality, $u=A\sin(\pi r/2R)$ reaches the edge with zero slope and continues as the constant $A$. Then $\psi\propto1/r$ outside, and the norm up to radius $L$ grows in proportion to $L$. This is a zero-energy resonance, not a bound state.

\section{A stable way to compute the level}

Squaring \eqref{match} gives $x^2(\cot^2x+1)=x_0^2$, or $x^2/\sin^2x=x_0^2$. On the interval that holds the lowest root the sine is positive, so
\begin{equation}
\sin x=\frac{x}{x_0},\qquad \frac{\pi}{2}<x<\min(x_0,\pi).
\label{sine}
\end{equation}
The interval must be kept, because squaring admits roots with the wrong sign of the cotangent. The function $\sin x-x/x_0$ is positive at the lower end, negative at the upper end and decreasing between them, so bisection is safe. If $x_0\le\pi/2$, return ``no bound state'' before calling the root finder.

The binding energy is $E_b=c(\kappa R)^2/R^2$. Close to threshold, use $\kappa R=-x\cot x$ in place of $\sqrt{x_0^2-x^2}$, which subtracts two nearly equal squares.

For the probability outside, integrate $u^2$ in each region:
\begin{align}
I_{\rm in}&=A^2\left[\frac R2-\frac{\sin x\cos x}{2k}\right]
=A^2\left[\frac R2+\frac{\kappa\sin^2x}{2k^2}\right],\\
I_{\rm out}&=A^2\sin^2x\int_R^\infty e^{-2\kappa(r-R)}dr
=\frac{A^2\sin^2x}{2\kappa}.
\end{align}
The first line used $\cos x=-(\kappa/k)\sin x$. From \eqref{sine}, $\sin^2x=k^2/(k^2+\kappa^2)$, so
\begin{equation}
I_{\rm in}+I_{\rm out}=A^2\left[\frac R2+\sin^2x\,\frac{k^2+\kappa^2}{2\kappa k^2}\right]
=\frac{A^2}{2}\left(R+\frac1\kappa\right).
\end{equation}
Dividing $I_{\rm out}$ by this sum gives
\begin{equation}
P_{\rm out}=\frac{(x/x_0)^2}{1+\kappa R}.
\label{pout}
\end{equation}
At threshold $x\to x_0$ and $\kappa R\to0$, so $P_{\rm out}\to1$.

\section{Just above threshold}

Let $V_0=V_c(1+\varepsilon)$ with $0<\varepsilon\ll1$, and put $x=\pi/2+\eta$. Since $-\cot x=\tan\eta$, the matching condition gives $\kappa R=\pi\eta/2$ to leading order. Inserting this in $x^2+(\kappa R)^2=x_0^2$ yields
\begin{equation}
\frac{\pi^2}{4}+\pi\eta+O(\eta^2)=\frac{\pi^2}{4}(1+\varepsilon),
\qquad \eta=\frac{\pi\varepsilon}{4}+O(\varepsilon^2).
\end{equation}
Thus $\kappa R=\pi^2\varepsilon/8$ to leading order, and
\begin{equation}
E_b=\frac{c(\kappa R)^2}{R^2}\simeq\frac{c}{R^2}\frac{\pi^4\varepsilon^2}{64}
=\frac{\pi^2}{16}V_c\varepsilon^2 .
\label{weak}
\end{equation}
The binding starts quadratically in the excess depth. For $\varepsilon=0.1$, 0.01 and 0.001, the energy from \eqref{sine} divided by \eqref{weak} is 0.932, 0.993 and 0.9993.

The decay length $1/\kappa\simeq8R/(\pi^2\varepsilon)$ diverges, so a finite box shifts the apparent threshold. If $u$ is forced to vanish at $L$, the exterior solution at zero energy is proportional to $L-r$, and matching gives $x\cot x=-R/(L-R)$. With $x=\pi/2+\eta$ the left side is $-\pi\eta/2$ to leading order, so $\eta=2R/[\pi(L-R)]$. Because depth scales as $x^2$, its relative shift is
\begin{equation}
\frac{\Delta V_c}{V_c}\simeq\frac{4\eta}{\pi}=\frac{8R}{\pi^2(L-R)} .
\end{equation}
For $L=60R$ this is 1.4\%. A radial grid of spacing $R/40$ in that box gave a positive lowest energy at $0.99V_c$ and a negative one at $1.04V_c$, as expected.

\section{When a second level appears}

The next s root appears when $-x\cot x$ crosses zero again, at $x_0=3\pi/2$, or $V_0=9V_c$. For $l=1$ the regular interior solution is $u=\sin z/z-\cos z$ with $z=kr$. At zero energy the decaying exterior solution is $1/r$, so the edge condition is $z\,du/dz+u=0$:
\begin{equation}
\left(\cos z-\frac{\sin z}{z}+z\sin z\right)+\left(\frac{\sin z}{z}-\cos z\right)=z\sin z=0 .
\end{equation}
The first positive solution is $z=\pi$, or $V_0=4V_c$. A deeper well has a p state of negative energy, since the zero-energy state serves as a trial function. A shallower one has none: if it had, reducing the depth would raise that level to zero at some $z<\pi$, where the condition has no solution. States with $l\ge2$ need still more depth, by the centrifugal argument applied between $l$ and $l=1$. For $V_c<V_0<4V_c$ the dot therefore has one orbital level, which can hold two electrons of opposite spin if their repulsion is ignored.

\section{A different mass in the barrier}

Let the mass be $m_i$ inside and $m_o$ outside, and let $q=m_i/m_o$. With the kinetic operator $-\nabla\cdot[\hbar^2/(2m(r))]\nabla$, integration across the edge makes $\psi'/m$ continuous, together with $\psi$. Since $\psi=u/r$, each logarithmic derivative acquires a term $-1/R$:
\begin{equation}
\frac1{m_i}\left(k\cot kR-\frac1R\right)=-\frac1{m_o}\left(\kappa_o+\frac1R\right),
\qquad \kappa_o=\frac{\sqrt{2m_oE_b}}{\hbar}.
\end{equation}
Multiplication by $m_iR$ gives
\begin{equation}
x\cot x=1-q(1+\kappa_oR),\qquad\text{threshold: }x_c\cot x_c=1-q .
\label{jump}
\end{equation}
Here $x$ contains $m_i$, and the critical depth is $\hbar^2x_c^2/(2m_iR^2)$. For $q=1$ the $1/R$ terms cancel and $x_c=\pi/2$. By \eqref{slope}, $x\cot x$ falls from 1 as $x$ grows from 0 to $\pi$. A heavier barrier ($q<1$) therefore lowers the critical depth at fixed $m_i$, and a lighter barrier raises it. Code that matches $u'/m$ instead of $\psi'/m$ loses this shift.

\section{A GaAs dot in AlGaAs}

Take $R=4.00$ nm, $V_0=250$ meV and $m=0.067$ electron masses. Then $c=568.65$ meV\,nm$^2$, and
\begin{align}
V_c&=\frac{\pi^2(568.65)}{4(4.00)^2}\ \text{meV}=87.7\ \text{meV},\\
R_c&=\frac\pi2\sqrt{\frac{568.65}{250}}\ \text{nm}=2.37\ \text{nm}.
\end{align}
The second line is the critical radius at the given depth. Since $V_0/V_c=2.85$ lies between 1 and 4, there is one level. The root of \eqref{sine} for $x_0=2.6522$ is $x=2.1780$, so
\begin{align}
\kappa R&=\sqrt{2.6522^2-2.1780^2}=1.513,\\
E_b&=\frac{568.65(1.513)^2}{(4.00)^2}\ \text{meV}=81.4\ \text{meV},\\
P_{\rm out}&=\frac{(2.1780/2.6522)^2}{1+1.513}=0.268 .
\end{align}
Diagonalizing the radial Hamiltonian on a grid of spacing 0.02 nm in a 40 nm box gives the same energy and probability to the digits shown.

At fixed depth, the binding energy is 1.7 meV at 2.5 nm, 24.5 meV at 3.0 nm and 104.7 meV at 4.5 nm. Among these sizes, the outside probability is most sensitive to the radius in the smallest dots that bind: between 2.5 and 3.0 nm the level changes from mostly outside to nearly evenly shared, with $P_{\rm out}=0.56$ at 3.0 nm.

\section{How far the real dot moves the numbers}

The parameters are rough values for GaAs dots grown in AlGaAs by droplet epitaxy. A radius of 4 nm is small for such dots, which are often wider and are generally not spheres. The near lattice match makes strain a lesser concern than in InAs dots. The corrections below are separate estimates with the other settings held fixed, except where two are named together; they should not simply be added.

\textbf{Mass.} A barrier mass of 0.092 electron masses gives $q=0.728$ and $x_c=1.376$. The critical radius falls from 2.37 to 2.07 nm, and the binding at 4 nm rises from 81.4 to 97.2 meV. To include nonparabolicity inside the dot, let $E_k=V_0-E_b$ and replace $m_i$ by $m_i(1+E_k/E_g)$ in both $k$ and \eqref{jump}, with a rough gap $E_g=1420$ meV and the barrier mass held fixed. The two changes together give a critical radius of 2.05 nm and a binding of 101.6 meV. Most of the shift comes from the mass jump.

\textbf{Shape.} An oblate spheroid of the same volume, with semiaxes 5.04 nm in the base and 2.52 nm vertically, binds by 72.4 meV with uniform mass, 9 meV less than the sphere. The cylindrical grid used for it gives 81.42 meV for the sphere, against 81.40 meV from the formula. An equal-volume sphere is thus a fair first estimate at this size and aspect ratio; flatter dots, and dots close to threshold, need their own calculation.

\textbf{A hole in the dot.} An attraction with tail $-C/r$, $C>0$, removes the threshold. Take the trial function $\psi\propto e^{-r/b}$, whose kinetic energy is $c/b^2$. Keeping only the tail beyond $R$, and dropping the other negative potential terms, gives the upper bound
\begin{equation}
\langle H\rangle\le\frac c{b^2}-\frac{4C}{b^3}\int_R^\infty re^{-2r/b}dr
=\frac c{b^2}-\frac Cb\left(1+\frac{2R}{b}\right)e^{-2R/b}.
\end{equation}
For large $b$ the term $-C/b$ dominates, so a bound state exists at any depth. For a hole fixed in the ground-state density of a hard-wall sphere, with relative permittivity 12.9 and uniform mass, the electron binding at 4 nm is 119.2 meV. At 2.0 nm, where the bare well binds nothing, it is 13.8 meV. Condition \eqref{main} therefore concerns an electron added to an empty dot; it does not decide whether an electron--hole pair is bound there.

\textbf{Temperature.} At 300 K the thermal energy is 25.9 meV, so the 81.4 meV level lies 3.1 thermal energies below the barrier. The mass 0.067 is the low-temperature value, while the gap used above is the room-temperature one; with the room-temperature mass, about 0.063, the uniform-mass critical radius, which scales as $m^{-1/2}$, rises to 2.44 nm and the binding falls somewhat. A bound level need not stay occupied: escape and recapture depend on rates and on the many barrier states, which this model does not contain.

For an empty, nearly spherical dot with these band parameters, a radius well above 2.4 nm is thus a cautious sufficient condition for an electron level, since the mass corrections lower the critical radius. Flattening at equal volume works the other way and raises it, so the figure should not be carried over to flat dots. A wetting layer would replace the barrier edge by the layer's own lowest level as the energy to beat. It would also remove the sharp threshold: the continuum above that level is two-dimensional, and in two dimensions any added attraction binds, so even a dot below $R_c$ has a state under the layer edge, though for a small dot its binding can be negligible against the thermal energy. The layer is left out here, as are alloy disorder, interface grading, image charges and electron--hole correlation. The numerical output gives the remaining values.

\section*{Computed values}
\begin{verbatim}
Dot radius: 4.00 nm
Well depth: 250.0 meV
Inside mass: 0.067 electron masses
Barrier mass: 0.092 electron masses
GaAs gap used: 1420 meV
Relative permittivity: 12.9
hbar^2/(2m): 568.65 meV nm^2
Critical depth at this radius: 87.69 meV
Depth / critical depth: 2.8508
Critical radius at this depth: 2.369 nm
Radius for first p level: 4.738 nm
Radius for second s level: 7.107 nm
x0: 2.6522
x at bound level: 2.1780
kappa R: 1.5134
Binding energy, formula: 81.40 meV
Binding energy, radial grid: 81.40 meV
Energy above well bottom: 168.60 meV
Outside probability, formula: 0.2683
Outside probability, radial grid: 0.2683
Radius (nm), binding (meV), outside probability:
  2.0, no bound state
  2.5, 1.651, 0.8755
  3.0, 24.497, 0.5559
  3.5, 54.065, 0.3769
  4.0, 81.399, 0.2683
  4.5, 104.704, 0.1983
Excess V/Vc-1, exact Eb / weak law, outside probability:
  0.100, 0.93202, 0.88890
  0.010, 0.99272, 0.98780
  0.001, 0.99927, 0.99877
Inside / barrier mass: 0.7283
Critical x with mass jump: 1.3758
Critical radius with mass jump: 2.075 nm
Binding with mass jump: 97.21 meV
Critical radius, jump + nonparabolic: 2.050 nm
Binding, jump + nonparabolic: 101.57 meV
Sphere binding on cylindrical grid: 81.42 meV
Spheroid base semiaxis: 5.040 nm
Spheroid vertical semiaxis: 2.520 nm
Spheroid binding, uniform mass: 72.4 meV
Binding with fixed hole, uniform mass: 119.2 meV
Fixed-hole binding at 2.0 nm: 13.8 meV
Temperature: 300 K
Thermal energy: 25.85 meV
Binding / thermal energy: 3.15
\end{verbatim}
